# The rovibrational kinetic operator from the metric tensor by automatic differentiation, part 1

(Sections cited here and not found follow in the later parts.)

A variational calculation of molecular vibration in curvilinear coordinates fails quietly when the kinetic operator is incomplete. Take a bent TiO$_2$ molecule with a fixed model potential, keep the second-derivative part $\tfrac12 p_kG_{kl}p_l$ of the operator, and leave out the multiplicative term that comes from the volume element. The zero-point energy is then 1091.2943 cm$^{-1}$ in bond-length and bond-angle coordinates, 1091.2816 cm$^{-1}$ in Radau coordinates and 1092.4046 cm$^{-1}$ in a third set. An eigenvalue cannot depend on the coordinates, so at most one of these numbers could be right; the complete operator gives 1090.7322 cm$^{-1}$ in all three sets, so none is. Deriving the complete operator by hand repairs this, but the derivation must be redone for every coordinate set and every body frame, and for an Eckart frame the expressions are long even for three atoms. The missing term contains third derivatives of the atomic positions, and the lowest-order central difference delivers those with about six digits in double precision and only with a tuned step. A grid method needs the coefficients of the operator only as numbers at its grid points, and these numbers follow, to rounding error, from one routine that returns the atomic positions for given internal coordinates.

Hartree atomic units are used throughout ($\hbar=m_e=1$). Repeated indices are summed. Indices $k,l$ label the $n=3N-6$ internal coordinates, $\alpha,\beta,\gamma$ the body axes $x,y,z$, and $a,b$ run over both kinds.

### The metric tensor

The input is a smooth map $\mathbf r_i(q)$ that gives the position of atom $i$ in a body-fixed frame, with $\sum_i m_i\mathbf r_i(q)=0$ for all $q$. The laboratory positions are
$$\mathbf X_i=\mathbf X_{\rm cm}+R\,\mathbf r_i(q),$$
with $R$ a rotation matrix. The map defines both the coordinates and the frame. The molecule is assumed nonlinear at every point used.

Differentiating $R^{T}R=1$ in time shows that $R^T\dot R$ is antisymmetric, so it acts as a cross product, $R^T\dot R=[\omega]_\times$ with $[\omega]_\times\mathbf v=\boldsymbol\omega\times\mathbf v$. Then
$$\dot{\mathbf X}_i=\dot{\mathbf X}_{\rm cm}+R\,(\mathbf t_{ik}\dot q_k+\mathbf t_{i\alpha}\omega_\alpha),\qquad \mathbf t_{ik}=\frac{\partial\mathbf r_i}{\partial q_k},\qquad \mathbf t_{i\alpha}=\mathbf e_\alpha\times\mathbf r_i .$$
The centre-of-mass condition gives $\sum_i m_i\mathbf t_{ik}=0$ by differentiation and $\sum_i m_i\mathbf t_{i\alpha}=0$ by linearity of the cross product. The cross terms with $\dot{\mathbf X}_{\rm cm}$ in $\sum m_i\dot{\mathbf X}_i^2$ therefore vanish, translation separates with mass $M=\sum m_i$, and $R$ drops out of the remaining scalar products because it is orthogonal. What is left is the quadratic form with matrix
$$g_{ab}(q)=\sum_i m_i\,\mathbf t_{ia}\cdot\mathbf t_{ib},\qquad G=g^{-1}. \tag{1}$$
It depends on $q$ only. Its rotational block is the inertia tensor, since $(\mathbf e_\alpha\times\mathbf r)\cdot(\mathbf e_\beta\times\mathbf r)=\delta_{\alpha\beta}r^2-r_\alpha r_\beta$.

### The quantum operator

The derivatives that belong to the index $\alpha$ are not derivatives with respect to angles. Define
$$\partial_\alpha F(R)=\frac{d}{dt}F\!\left(R\,e^{t[e_\alpha]_\times}\right)_{t=0},\qquad J_\alpha=-i\partial_\alpha .$$
Because $R[\mathbf e_\alpha]_\times=[R\mathbf e_\alpha]_\times R$, this operation turns all atoms about the laboratory vector $\mathbf n=R\mathbf e_\alpha$, and $(\mathbf n\times\mathbf X)\cdot\nabla=\mathbf n\cdot(\mathbf X\times\nabla)$ identifies $J_\alpha$ as the component of the total angular momentum along body axis $\alpha$. Applying the definition twice to a function linear in $R$ gives $\partial_\alpha\partial_\beta(R\mathbf c)=R[\mathbf e_\alpha]_\times[\mathbf e_\beta]_\times\mathbf c$. The identity $\mathbf a\times(\mathbf b\times\mathbf c)-\mathbf b\times(\mathbf a\times\mathbf c)=(\mathbf a\times\mathbf b)\times\mathbf c$ then yields $[\partial_\alpha,\partial_\beta]=\epsilon_{\alpha\beta\gamma}\partial_\gamma$ on the elements of $R$, and so on all functions of them, because a commutator of first-order derivatives is again first order. Hence $[J_\alpha,J_\beta]=-i\epsilon_{\alpha\beta\gamma}J_\gamma$, the anomalous sign of body-fixed components. The $\partial_\alpha$ act on $R$ alone, so they commute with $\partial_k$ and with functions of $q$.

In mass-weighted coordinates $\xi_i=\sqrt{m_i}\,\mathbf X_i$ the operator $-\tfrac12\sum\nabla_i^2/m_i$ is $-\tfrac12\nabla_\xi^2$, with matrix elements $\tfrac12\int d\xi\,\nabla\Phi^*\cdot\nabla\Psi$. Let $E_a$ be the $3N$-vector with components $\sqrt{m_i}R\mathbf t_{ia}$. Its Gram matrix is $g$, and the chain rule gives $\partial_a\Psi=E_a\cdot\nabla\Psi$. For a translation-invariant $\Psi$ the gradient lies in the span of the $E_a$. Writing $\nabla\Psi=c_bE_b$ and projecting on $E_a$ gives $\partial_a\Psi=g_{ab}c_b$, so $c=G\,\partial\Psi$ and
$$\nabla\Phi^*\cdot\nabla\Psi=G_{ab}\,\partial_a\Phi^*\,\partial_b\Psi .$$
The volume spanned by the $E_a$ is the square root of the Gram determinant, so the volume element is $\sqrt{\det g}\;dq\,d\Omega$, where $d\Omega$ assigns the volume $d^3\omega$ to the neighbourhood $R(1+[\omega]_\times)$ of $R$.

Integration by parts in $\partial_\alpha$ needs $\int d\Omega\,\partial_\alpha F=0$. Under $R\to RS$ with fixed rotation $S$, the neighbouring point goes to $R(1+[\omega]_\times)S=RS(1+[S^T\omega]_\times)$, and $\omega\to S^T\omega$ has unit Jacobian. The measure is invariant, $\int F(Re^{t[e_\alpha]_\times})d\Omega$ does not depend on $t$, and its derivative at $t=0$ is the required statement. Moving $\partial_a$ off $\Phi^*$, for functions that make the boundary terms in $q$ vanish, gives
$$T_\Psi=-\tfrac12(\det g)^{-1/2}\,\partial_a\,(\det g)^{1/2}G_{ab}\,\partial_b . \tag{2}$$

### Choice of weight and the pseudopotential

A basis is orthonormal with some convenient weight $\rho(q)\,dq\,d\Omega$, for example $\rho=1$. Define
$$L=\ln\frac{\det g}{\rho^2},\qquad \sqrt{\det g}=\rho\,e^{L/2},\qquad \Psi=e^{-L/4}\psi ,$$
so that $|\Psi|^2\sqrt{\det g}=|\psi|^2\rho$. The operator on $\psi$ is $T=e^{L/4}T_\Psi e^{-L/4}$, that is
$$T=-\tfrac12\,\rho^{-1}e^{-L/4}\,\partial_a\,\rho\,e^{L/2}G_{ab}\,\partial_b\,e^{-L/4}.$$
Write $L_k=\partial_kL$; $\partial_\alpha L=0$. For the vibrational block, $\partial_l(e^{-L/4}\psi)=e^{-L/4}(\partial_l\psi-\tfrac14L_l\psi)$. Put $y_k=\rho G_{kl}(\partial_l\psi-\tfrac14L_l\psi)$. Then $e^{-L/4}\partial_k(e^{L/4}y_k)=\partial_ky_k+\tfrac14L_ky_k$, and term by term
$$\partial_ky_k=\partial_k(\rho G_{kl}\partial_l\psi)-\tfrac14\partial_k(\rho G_{kl}L_l)\,\psi-\tfrac14\rho G_{kl}L_l\partial_k\psi,$$
$$\tfrac14L_ky_k=\tfrac14\rho G_{kl}L_k\partial_l\psi-\tfrac1{16}\rho G_{kl}L_kL_l\,\psi .$$
The two terms with a single derivative of $\psi$ cancel because $G$ is symmetric. Multiplying by $-\tfrac12\rho^{-1}$ leaves $-\tfrac12\rho^{-1}\partial_k\rho G_{kl}\partial_l\psi+U\psi$ with
$$U=\frac18\,\rho^{-1}\partial_k\!\left(\rho\,G_{kl}L_l\right)+\frac1{32}\,G_{kl}L_kL_l . \tag{3}$$

In the mixed block the term $a=k$, $b=\alpha$ is $-\tfrac12\rho^{-1}\partial_k(\rho G_{k\alpha}\partial_\alpha\psi)-\tfrac18L_kG_{k\alpha}\partial_\alpha\psi$. In the term $a=\alpha$, $b=k$ the functions of $q$ pass through $\partial_\alpha$, and it becomes $-\tfrac12\partial_\alpha G_{\alpha k}\partial_k\psi+\tfrac18G_{\alpha k}L_k\partial_\alpha\psi$. The $L$ terms cancel. In the rotational block all factors of $\rho$ and $e^{L/4}$ commute through. With $p_k=-i\partial_k$,
$$T=\tfrac12\rho^{-1}p_k\rho G_{kl}p_l+\tfrac12\left(\rho^{-1}p_k\rho G_{k\alpha}J_\alpha+J_\alpha G_{\alpha k}p_k\right)+\tfrac12G_{\alpha\beta}J_\alpha J_\beta+U. \tag{4}$$
The symmetry of $G_{\alpha\beta}$ makes the order of the two $J$ immaterial.

With $\sigma=e^{L/4}$ one has $\partial_l\sigma=\tfrac14\sigma L_l$ and $\partial_k(\rho G_{kl}\partial_l\sigma)=\tfrac14\sigma\,\partial_k(\rho G_{kl}L_l)+\tfrac1{16}\sigma\rho G_{kl}L_kL_l$, so (3) is $U=\partial_k(\rho G_{kl}\partial_l\sigma)/(2\rho\sigma)$. Here $\sigma^2$ is the ratio of two measures and $\rho^{-1}\partial_k\rho G_{kl}\partial_l$ is a divergence of a gradient, and both are unchanged by a change of internal coordinates that carries the measure $\rho\,dq$ along. The value of $U$ at a geometry therefore depends on the measure alone. New coordinates $q'$ with $\rho'=1$ have the $U$ of the old coordinates with $\rho=|\partial q'/\partial q|$. It follows that $U$ is not a physical potential; it compensates for the choice of measure, it vanishes for $\rho=\sqrt{\det g}$, and a constant factor in $\rho$ or $\det g$ does not affect it. The radial problem of a diatomic gives a familiar limit. There the true weight is $r^2$, $L=4\ln r$, $G=1/\mu$, and $U=\tfrac18(-4/\mu r^2)+\tfrac1{32}(16/\mu r^2)=0$, in agreement with the usual substitution $\psi=r\Psi$.

Two points need care. The determinant in $L$ is that of the full $(n+3)$-dimensional matrix even for $J=0$; the vibrational block alone misses the factor from the rotational volume. And the blocks of $G$ are blocks of the inverse, not inverses of the blocks of $g$.

### Which derivatives are needed

Differentiating $Gg=1$ gives
$$\partial_kG=-G\,(\partial_kg)\,G. \tag{5}$$
From $\det(g+\delta g)=\det g\,\det(1+G\delta g)=\det g\,(1+\operatorname{tr}G\delta g+\dots)$ follows
$$\partial_k\ln\det g=\operatorname{tr}(G\,\partial_kg), \tag{6}$$
and differentiating (6) with the product rule and (5),
$$\partial_k\partial_l\ln\det g=\operatorname{tr}(G\,\partial_k\partial_lg)-\operatorname{tr}(G\,\partial_kg\,G\,\partial_lg). \tag{7}$$
With $w=\ln\rho$, $L_k=\partial_k\ln\det g-2w_k$ and $L_{kl}=\partial_k\partial_l\ln\det g-2w_{kl}$, the product rule turns (3) into
$$U=\tfrac18\left[(\partial_kG_{kl}+w_kG_{kl})L_l+G_{kl}L_{kl}\right]+\tfrac1{32}G_{kl}L_kL_l . \tag{8}$$
The matrix $g$ contains first derivatives of $\mathbf r_i$ and (7) needs its second derivatives, so $U$ needs $\mathbf r_i(q)$ through third order. No determinant or inverse has to be differentiated numerically.

### Forward differentiation with truncated Taylor polynomials

At a point $q^0$ every intermediate quantity $f$ is represented by its jet, the Taylor polynomial $\sum_{|e|\le3}f_e\,h^e$ in $h=q-q^0$, where $e$ is a multi-index and $f_e=\partial^ef/e!$. The number of multi-indices of degree at most 3 in $n$ variables is $\binom{n+3}{3}$, which is 20 for $n=3$. The coordinate $q_k$ has the jet $q^0_k+h_k$. Sums act on coefficients. The product is the Cauchy product $(fg)_e=\sum_{e'+e''=e}f_{e'}g_{e''}$; a pair $(e',e'')$ is a multi-index in $2n$ variables, so there are $\binom{2n+3}{3}$ terms, 84 for $n=3$. For an elementary function $\Phi$ write $f=f_0+\tilde f$, where $\tilde f$ has no constant term. Then $\tilde f^{\,m}$ starts at degree $m$, and
$$\Phi(f)=\Phi(f_0)+\Phi'(f_0)\tilde f+\tfrac12\Phi''(f_0)\tilde f^2+\tfrac16\Phi'''(f_0)\tilde f^3$$
is exact through degree 3. Sine, cosine, exponential, logarithm and a general power cover every map used here. By induction over the operations of the routine, the output jet holds the exact Taylor coefficients of $\mathbf r_i(q)$; no step size appears.

The derivative $\partial_k$ of a jet has coefficients $(\partial_kf)_{e-1_k}=e_kf_e$ and is known through degree 2 only. This is enough, because a degree-$d$ coefficient of a product involves only coefficients of degree at most $d$, and only degrees 0 to 2 of $g$ are read. The degree-3 coefficients of the $g$ jet are in general wrong for elements with a vibrational index and must not be used.

For each grid point the algorithm is as follows.

1. Seed the jets of $q_k$, evaluate the map, and subtract the centre of mass.
2. Form $\mathbf t_{ik}$ by jet differentiation and $\mathbf t_{i\alpha}$ by permuting components of $\mathbf r_i$.
3. Form the jets of $g_{ab}$ from (1) and read off $g$, $\partial_kg$, $\partial_k\partial_lg$.
4. Invert $g$; evaluate (5), (6), (7).
5. Evaluate the jet of $\ln\rho$ and then (8).

If the map itself takes a number of jet products proportional to $n$, step 3 dominates for large $n$. There are $(n+3)(n+4)/2$ elements, each a sum of $3N=n+6$ products, and a product truncated at degree 2 has $\binom{2n+2}{2}\approx2n^2$ terms, so the cost per point grows as $n^5$. The numerical check keeps degree 3 in these products for simplicity, which costs a further factor of order $n$ and is harmless for $n=3$. All operations act on arrays over the grid points.

The complete kinetic operator, including the pseudopotential $U$, now follows at each grid point from the routine that returns the atomic positions, with no step size. What remains is to derive analytic triatomic formulas for comparison, set up the matrix elements on a grid, and examine the errors and a worked example.
